\section*{Why a hybrid band path needs orbitals as well as density}

\section{A band path started from a stored density}

A self-consistent calculation for an insulating crystal has finished, and its electron density is on disk. The next task is a band structure along lines such as $\Gamma$--X--M--$\Gamma$. With a functional that depends only on the density and its derivatives, which is what "semilocal" means here, the stored density is enough: it fixes the potential, and the Hamiltonian can be diagonalized at any wave vector. Suppose that the functional is now a hybrid, with a fraction of exact exchange. The density is just as well converged. Can the path still be computed from it alone?

The proposed rule is that equal densities give equal Hamiltonians. It can be tested by finding two sets of occupied orbitals with the same density and comparing the hybrid levels that they produce.

\section{The counter-example}

\subsection{The crystal and its functional}

Take a square two-dimensional crystal with period $a=0.40$ nm and two electrons of opposite spin per cell. Each cell contains an attractive Gaussian well of depth 70 eV and width parameter 0.080 nm. One band is occupied at every wave vector. The temperature is zero, and the periodic supercell contains $N=5\times5=25$ cells, so the allowed wave vectors $\mathbf q$ form a regular $5\times5$ mesh including $\Gamma$.

The energy contains the kinetic energy, the external and Hartree energies, local exchange, and a correction in which a fraction $\alpha=0.25$ of short-range local exchange is replaced by exact exchange. Correlation is left out. The exact-exchange interaction is
\begin{equation}
w(r)=\frac{e^2}{4\pi\epsilon_0}\frac{\operatorname{erfc}(\omega r)}{r},
\qquad \omega=2.00\ \mathrm{nm}^{-1}.
\end{equation}
The Hartree interaction is not screened in this way.

Let $\phi_{\mathbf q}$ be the occupied orbitals, normalized over the supercell. The density matrix for one spin and the total density are
\begin{equation}
\gamma(\mathbf r,\mathbf r')=\sum_{\mathbf q}
\phi_{\mathbf q}(\mathbf r)\phi^*_{\mathbf q}(\mathbf r'),
\qquad n(\mathbf r)=2\gamma(\mathbf r,\mathbf r).
\label{dm}
\end{equation}
The factor 2 counts spin. The density is thus the diagonal of the density matrix.

\subsection{Other orbitals with the same density}

From the converged $n$, construct
\begin{equation}
\phi'_{\mathbf q}(\mathbf r)=e^{i\mathbf q\cdot\mathbf r}
\sqrt{\frac{n(\mathbf r)}{2N}},
\label{twin}
\end{equation}
with each mesh vector represented once, in the first Brillouin zone. Since $n$ is periodic, this is a Bloch function with wave vector $\mathbf q$. Its norm is
\begin{equation}
\int |\phi'_{\mathbf q}|^2d^2r
=\frac{1}{2N}\int n\,d^2r=\frac{2N}{2N}=1,
\end{equation}
because the supercell holds $2N$ electrons. For two different mesh vectors, write $\mathbf r=\mathbf x+\mathbf R$, with $\mathbf x$ in one cell and $\mathbf R$ a lattice vector. The overlap becomes
\begin{equation}
\frac{1}{2N}\int_{\rm cell}
e^{i(\mathbf q'-\mathbf q)\cdot\mathbf x}n(\mathbf x)d^2x
\sum_{\mathbf R}e^{i(\mathbf q'-\mathbf q)\cdot\mathbf R}=0.
\end{equation}
The lattice sum factors into two sums over five equally spaced phases, and at least one of them runs over all fifth roots of unity and vanishes. The new orbitals therefore form a valid determinant. Its density is
\begin{equation}
2\sum_{\mathbf q}|\phi'_{\mathbf q}|^2
=2N\frac{n}{2N}=n.
\end{equation}
The two densities agree at every point. Their density matrices need not agree, since the new one is
\begin{equation}
\gamma'(\mathbf r,\mathbf r')=
\tfrac12\sqrt{n(\mathbf r)n(\mathbf r')}\,s(\mathbf r-\mathbf r'),
\quad
s(\mathbf x)=\frac1N\sum_{\mathbf q}e^{i\mathbf q\cdot\mathbf x}.
\label{twindm}
\end{equation}

\subsection{The levels disagree}

Now hold the density, and hence every local potential, fixed. Build the exact-exchange operator once from the converged orbitals and once from (\ref{twin}). The two lowest levels, in eV, are:
\begin{center}
\begin{tabular}{lcccc}
 & \multicolumn{2}{c}{converged orbitals} & \multicolumn{2}{c}{other orbitals}\\
 & band 1 & band 2 & band 1 & band 2\\
$\Gamma$ & $-37.659$ & $-19.675$ & $-37.549$ & $-19.649$\\
X & $-37.588$ & $-21.095$ & $-37.358$ & $-21.197$\\
M & $-37.519$ & $-20.856$ & $-37.181$ & $-20.941$
\end{tabular}
\end{center}
With the converged orbitals, the highest occupied level of the three points is at M and the lowest empty one at X. The gap is
\begin{equation}
-21.095-(-37.519)=16.424\ \mathrm{eV}.
\end{equation}
The other orbitals give 15.985 eV. The largest level difference is 0.338 eV, for band 1 at M. Equal densities have produced different hybrid bands, so the proposed rule is false.

The sign of the change in band 1 can be understood for well-separated cells. There the occupied state in one cell is a real function $u$, with $n=2u^2$, and the true density matrix within that cell is $u(\mathbf r)u(\mathbf r')=\frac12\sqrt{n(\mathbf r)n(\mathbf r')}$. Equation (\ref{twindm}) multiplies it by $s$, an average of phases with $|s|\leq1$. The attractive exchange within the cell is weakened, which raises the occupied level. All three band-1 levels do rise. Contributions between cells make the shift depend on wave vector.

\section{The correct statement}

For a semilocal functional, the density and the fixed external potential determine the one-electron Hamiltonian at every $\mathbf k$. For a hybrid in generalized Kohn--Sham theory, an explicit construction at $\mathbf k$ also requires the occupied density matrix. In a crystal this means the occupied orbitals over the Brillouin zone, sampled in practice on a regular mesh, or equivalent stored data. The point $\mathbf k$ itself may lie off that mesh.

The proof has two parts: the energy determines which operator acts on an orbital, and Bloch's theorem shows which wave vectors enter it.

\subsection{Where the off-diagonal density matrix enters}

For paired spins the exact-exchange energy is
\begin{equation}
E_x=-\iint \gamma(\mathbf r,\mathbf r')
\gamma(\mathbf r',\mathbf r)w(|\mathbf r-\mathbf r'|)
\,d^2r\,d^2r'.
\end{equation}
The usual factor $\frac12$ for pairs has cancelled the factor 2 for spin. Vary $\phi^*_{\mathbf q}$ while treating $\phi_{\mathbf q}$ as independent. Each factor $\gamma$ contributes one term, and exchanging the names $\mathbf r$ and $\mathbf r'$ shows that the terms are equal:
\begin{align}
\delta E_x
&=-2\iint \delta\phi^*_{\mathbf q}(\mathbf r)
\gamma(\mathbf r,\mathbf r')w(|\mathbf r-\mathbf r'|)
\phi_{\mathbf q}(\mathbf r')\,d^2r\,d^2r'\nonumber\\
&=2\int\delta\phi^*_{\mathbf q}(\mathbf r)
(K\phi_{\mathbf q})(\mathbf r)\,d^2r .
\end{align}
This defines the Fock operator,
\begin{equation}
(Kf)(\mathbf r)=-\int\gamma(\mathbf r,\mathbf r')
w(|\mathbf r-\mathbf r'|)f(\mathbf r')\,d^2r'.
\label{fock}
\end{equation}
The kinetic energy, $2\sum_{\mathbf q}\langle\phi_{\mathbf q}|t|\phi_{\mathbf q}\rangle$ with $t=-\hbar^2\nabla^2/2m$, varies to $2\int\delta\phi^*_{\mathbf q}t\phi_{\mathbf q}$. A term that depends on $n$ alone varies to $2\int\delta\phi^*_{\mathbf q}v\phi_{\mathbf q}$, where $v$ is its derivative with respect to $n$. Dividing by the common factor 2 gives
\begin{equation}
H=t+v_{\rm loc}[n]+\alpha K[\gamma].
\end{equation}
For $\alpha=0$, the density suffices. For $\alpha\neq0$, equation (\ref{fock}) uses $\gamma$ at separated points, which the diagonal $n/2$ does not supply.

\subsection{Why the whole zone enters}

Write $\phi_{\mathbf q}=c_{\mathbf q}/\sqrt N$, so that $c_{\mathbf q}$ is normalized over one cell. Let $f$ be a Bloch function with wave vector $\mathbf k$. In (\ref{fock}), split the integration into cells by replacing $\mathbf r'$ with $\mathbf r'+\mathbf R$. The Bloch conditions are
\begin{equation}
f(\mathbf r'+\mathbf R)=e^{i\mathbf k\cdot\mathbf R}f(\mathbf r'),
\quad
c^*_{\mathbf q}(\mathbf r'+\mathbf R)
=e^{-i\mathbf q\cdot\mathbf R}c^*_{\mathbf q}(\mathbf r').
\end{equation}
Collecting the phases gives the kernel within one cell,
\begin{align}
K_{\mathbf k}(\mathbf r,\mathbf r')
&=-\frac1N\sum_{\mathbf q}
c_{\mathbf q}(\mathbf r)c^*_{\mathbf q}(\mathbf r')
W_{\mathbf k-\mathbf q}(\mathbf r-\mathbf r'),
\label{kk}\\
W_{\mathbf p}(\mathbf x)
&=\sum_{\mathbf R}e^{i\mathbf p\cdot\mathbf R}
w(|\mathbf x-\mathbf R|).
\end{align}
Here $\mathbf k$ labels the state being calculated, while $\mathbf q$ runs over the occupied states that act on it. In an infinite crystal, $N^{-1}\sum_{\mathbf q}$ is an average over the Brillouin zone, and the regular mesh is a quadrature rule for it. This completes the proof.

For plane-wave work, $e^{-i\mathbf p\cdot\mathbf x}W_{\mathbf p}(\mathbf x)$ is periodic and has a Fourier series. Its coefficient for reciprocal-lattice vector $\mathbf G$ is
\begin{align}
&\frac1\Omega\sum_{\mathbf R}\int_{\rm cell}
e^{-i(\mathbf p+\mathbf G)\cdot(\mathbf x-\mathbf R)}
w(|\mathbf x-\mathbf R|)d^2x\nonumber\\
&\qquad=\frac{1}{\Omega}\int
e^{-i(\mathbf p+\mathbf G)\cdot\mathbf y}w(|\mathbf y|)d^2y
=\frac{\tilde w(\mathbf p+\mathbf G)}{\Omega}.
\end{align}
The first expression uses $e^{i\mathbf G\cdot\mathbf R}=1$, and the second joins all cells into the plane. $\Omega$ is the cell area and $\tilde w$ the Fourier transform of $w$. Thus
\begin{equation}
W_{\mathbf p}(\mathbf x)=\frac1\Omega\sum_{\mathbf G}
\tilde w(\mathbf p+\mathbf G)
e^{i(\mathbf p+\mathbf G)\cdot\mathbf x}.
\end{equation}
In the example, (\ref{kk}) was compared with a direct real-space integral over the 25-cell supercell, for a random Bloch function at one mesh point. The largest discrepancy was $1.8\times10^{-14}$ eV.

\subsection{What the density determines in principle}

The counter-example shows that different determinants can share a density. It does not show that a \emph{ground-state} density leaves the orbitals undetermined. Let $\Phi_0$ be the ground-state determinant and $\Phi$ another determinant with the same density. Every energy term that depends on density alone cancels in their difference, so
\begin{equation}
E[\Phi]-E[\Phi_0]
=(T+\alpha E_x)[\Phi]-(T+\alpha E_x)[\Phi_0]\geq0.
\end{equation}
The ground-state orbitals minimize $T+\alpha E_x$ among determinants with that density. If the minimizer is unique, the density selects it in principle. Finding it is nevertheless an orbital calculation over the zone, not the evaluation of a known local expression.

In the example, $T+\alpha E_x$ is 9.562 eV per cell for the converged orbitals and 12.837 eV for the other set, a difference of 3.275 eV. The order is the required one. Part of the cost of the second set is visible directly. With $g=\sqrt{n/2N}$, which is real,
\begin{equation}
|\nabla(e^{i\mathbf q\cdot\mathbf r}g)|^2
=|\nabla g+i\mathbf qg|^2
=|\nabla g|^2+q^2g^2.
\end{equation}
The last term adds kinetic energy through the phase without changing the density.

\section{Why the path cannot replace the mesh}

\subsection{Three averages}

At fixed $\mathbf k$, $\mathbf r$ and $\mathbf r'$, call the summand in (\ref{kk}) $F(\mathbf q)$. It is periodic in reciprocal space for the true occupied band, because $\mathbf q$ and $\mathbf q+\mathbf G$ label the same state, the phase of $c_{\mathbf q}$ cancels, and $W_{\mathbf p+\mathbf G}=W_{\mathbf p}$. Hence $F(\mathbf q)=\sum_{\mathbf R}F_{\mathbf R}e^{i\mathbf q\cdot\mathbf R}$. Any normalized set of weights $p_j$ at points $\mathbf q_j$ gives
\begin{equation}
\sum_jp_jF(\mathbf q_j)=\sum_{\mathbf R}F_{\mathbf R}A(\mathbf R),
\quad
A(\mathbf R)=\sum_jp_je^{i\mathbf q_j\cdot\mathbf R}.
\end{equation}
The zone average has $A=1$ at $\mathbf R=0$ and zero otherwise, so it returns $F_0$. A regular $M\times M$ mesh also has $A=1$ when both components of $\mathbf R$ are multiples of $Ma$, and zero for all other nonzero $\mathbf R$. Its error comes from those distant terms and disappears on refinement when the Fourier series converges absolutely.

A path behaves differently. Put equal numbers of equally spaced points on the segments $\Gamma$X, XM and M$\Gamma$, and give all points equal weight. For $\mathbf R=(a,0)$, the mean of $\cos(\mathbf q\cdot\mathbf R)$ tends to zero on $\Gamma$X, equals $-1$ on XM, and tends to zero on M$\Gamma$. For $(0,a)$ the three means are $1$, zero and zero. Therefore
\begin{equation}
\operatorname{Re}A(a,0)=-\tfrac13,\qquad
\operatorname{Re}A(0,a)=+\tfrac13.
\label{a}
\end{equation}
Both should be zero. More points on the same lines approach this line average, not the zone average.

\subsection{The size and pattern of the error}

To isolate this error, the density and local potential were held fixed. Occupied orbitals were first obtained correctly at 24 points along the path, and exchange was then summed over those points with equal weights, without symmetry images. Band 1 changed as follows:
\begin{center}
\begin{tabular}{lccc}
 & correct (eV) & path sum (eV) & change (eV)\\
$\Gamma$ & $-37.659$ & $-37.727$ & $-0.068$\\
X & $-37.588$ & $-37.891$ & $-0.303$\\
M & $-37.519$ & $-37.589$ & $-0.070$
\end{tabular}
\end{center}

The large shift at X follows from (\ref{a}) when cell functions $u$ do not overlap. Let
\begin{equation}
J(\mathbf R)=\iint u^2(\mathbf r)u^2(\mathbf r')
w(|\mathbf r-\mathbf r'-\mathbf R|)\,d^2r\,d^2r'>0.
\end{equation}
In the expectation value of (\ref{kk}) in band 1, the phases of the Bloch functions cancel within the home cell, leaving the phases in $W_{\mathbf k-\mathbf q}$. The shift is
\begin{equation}
\Delta\varepsilon_{\mathbf k}
=-\alpha\sum_{\mathbf R\neq0}J(\mathbf R)
e^{i\mathbf k\cdot\mathbf R}A^*(\mathbf R).
\end{equation}
Keep the four nearest neighbours, with common integral $J_1$. Opposite neighbours contribute complex conjugates. At $\Gamma$, X and M, the factors $e^{i\mathbf k\cdot\mathbf R}$ are real, so
\begin{align}
\Delta\varepsilon_\Gamma&=-2\alpha J_1(-\tfrac13+\tfrac13)=0,\\
\Delta\varepsilon_X&=-2\alpha J_1(\tfrac13+\tfrac13)
=-\tfrac43\alpha J_1,\\
\Delta\varepsilon_M&=-2\alpha J_1(\tfrac13-\tfrac13)=0.
\end{align}
This limit predicts a downward shift at X and none at the other points. The smaller shifts found there come mainly from more distant neighbours, which this estimate omits. The same formula gives $+\frac43\alpha J_1$ at $(0,\pi/a)$, which is equivalent to X in the square crystal. The path sum thus breaks the crystal symmetry. Adding the symmetry images of the path restores it and cancels the nearest-neighbour error, because the two values in (\ref{a}) then average to zero. It does not give the zone average: for the diagonal neighbours $(\pm a,\pm a)$, $A$ becomes $\frac16$ instead of zero. A smaller error therefore remains, however many points the path has.

The largest error among the two bands at the three points is 0.3033 eV with 12 path points and 0.3034 eV with 24. Refinement has not cured it. The gap between the levels at $\Gamma$, X and M would be a poor warning: it changes from 16.424 to 16.511 eV, by only 0.087 eV, because the most strongly shifted of these occupied levels is not the highest. It also misses the upward shift at $(0,\pi/a)$, which the path does not visit.

\subsection{A path calculation that works}

Converge the hybrid on a regular mesh and keep its density and occupied orbitals. At each path point, build the local potential from the density and the Fock operator from the mesh orbitals, then diagonalize. Path points may instead be included in the self-consistent run with zero weight in both the density and exchange sums. If just the density survives, the orbitals must be regenerated on a mesh before the path is computed.

Two shortcuts show what is lost. Omitting $\alpha K$ while keeping the hybrid's local potential gives a gap of 12.09 eV, since the removed local exchange has not been replaced. Restoring full local exchange on the same density gives 14.04 eV, a semilocal band structure. The correct gap is 16.42 eV.

The mesh must itself be checked. Levels predicted from the $5\times5$ orbitals at three points off that mesh were compared with a separate self-consistent $7\times7$ calculation. For the lowest two bands the largest difference was $1.9\times10^{-8}$ eV. The corresponding semilocal test, using density alone, gave $2.8\times10^{-8}$ eV. Both figures lie below the self-consistency threshold of $10^{-7}$ eV and near the floor set by the finite cell grid, so they show that the mesh error is negligible here but do not measure it. Such rapid convergence belongs to this narrow-band insulator with screened exchange. In a metal, occupations jump at the Fermi surface and slow it down. With unscreened exchange, $\tilde w$ diverges at zero wave vector, and that singularity needs separate treatment.

\section{The model beside a real insulator}

The model can be set beside LiF, a wide-gap insulator whose lattice constant is about 0.40 nm and whose gap is roughly 14 eV. It is not a calculation of LiF. The real crystal is three-dimensional, and its upper valence bands come from fluorine $p$ states and are several eV wide; the model has one occupied band, whose levels at $\Gamma$, X and M span only 0.14 eV. Its strict planarity is the most serious assumption examined. Giving the electrons a Gaussian thickness of 0.050 nm in the Hartree and exact-exchange interactions, with density and orbitals fixed, raises the gap by 7.67 eV. Local exchange was kept planar here, so this figure overstates the effect of thickness, which is still several eV. The model gap therefore has no predictive value for a real layer. Local correlation, added in the same fixed-density way, raises it by 0.84 eV. The path-sum error is much less sensitive: 0.28 eV with thickness and 0.30 eV with correlation. Thermal excitation is negligible at 300 K, with $\exp(-E_g/2k_BT)\approx10^{-138}$ for gap $E_g$. Lattice vibrations and spin--orbit coupling are not included. For a real material the size of the error must be computed anew, but the need for zone-sampled orbitals follows from (\ref{kk}), which has the same form in three dimensions, with a sum over all occupied bands. The remaining values are in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
Lattice period: 0.40 nm
Well depth: 70.0 eV; well width: 0.080 nm
Exact-exchange fraction: 0.25
Screening parameter: 2.00 nm^-1
Main k mesh: 5 x 5; cell grid: 11 x 11
Electrons per cell: 2.000000
Largest Fock-action discrepancy: 1.79e-14 eV
Local off-mesh prediction error: 2.82e-08 eV
Hybrid off-mesh prediction error: 1.90e-08 eV
Levels below: band 1, band 2, in eV
Correct hybrid, Gamma: -37.6585, -19.6752
Correct hybrid, X: -37.5875, -21.0949
Correct hybrid, M: -37.5190, -20.8555
Same density, other orbitals, Gamma: -37.5490, -19.6491
Same density, other orbitals, X: -37.3576, -21.1967
Same density, other orbitals, M: -37.1812, -20.9405
Exchange summed on path, Gamma: -37.7265, -19.6975
Exchange summed on path, X: -37.8909, -21.0772
Exchange summed on path, M: -37.5885, -20.8853
Gaps below use Gamma, X and M unless stated otherwise
Correct hybrid gap: 16.4241 eV
Correct gap on the 24-point path: 16.4241 eV
Gap with Fock term simply omitted: 12.0919 eV
Semilocal gap on hybrid density: 14.0411 eV
Equal-density counterexample gap: 15.9846 eV
Path-sum gap: 16.5113 eV
Largest density difference of twin: 2.84e-14 nm^-2
Largest twin level error: 0.3378 eV
True T + alpha Ex: 9.5620 eV per cell
Twin T + alpha Ex: 12.8372 eV per cell
Largest level error, 12-point path sum: 0.3033 eV
Largest level error, 24-point path sum: 0.3034 eV
Gap shift from local correlation: 0.8409 eV
Path-sum level error with correlation: 0.3028 eV
Layer thickness parameter: 0.050 nm
Gap shift from thickness: 7.6714 eV
Path-sum level error with thickness: 0.2755 eV
Thermal energy at 300 K: 0.02585 eV
Thermal excitation factor exp(-gap/2kT): 1.11e-138
Gap change, 11 to 13 grid points: 3.12e-05 eV
\end{verbatim}
